Resetting Negative Hop Barriers to Zero Spoils Equilibrium in Lattice Monte Carlo

Suppose a lattice Monte Carlo model estimates a negative barrier for a downhill hop, and the program replaces it by zero while leaving the reverse barrier alone. If the two configurations differ in energy, the Boltzmann distribution is then no longer stationary, and a long simulation converges to wrong probabilities. Raising the reverse barrier by the same amount cures the fault. In the example below, the uncorrected reset turns a site that should be occupied 73 % of the time into one occupied 19 % of the time.

**The model and its convention for barriers**

Let configuration i have energy E_i, and let a hop between i and j pass a saddle of energy S_ij = S_ji. The hop rate is

k_ij = ν exp[−β(S_ij − E_i)],  β = 1/(k_B T),

with the same attempt rate ν in both directions. The algebra holds in atomic units as in any others; numerical energies are in eV.

Saddles are often estimated from the end energies and an intrinsic barrier E0, the barrier between sites of equal energy:

S_ij = E0 + (E_i + E_j)/2.

For an energy drop Δ = E_i − E_j > 0 this gives

downhill barrier: S_ij − E_i = E0 − Δ/2,
uphill barrier: S_ij − E_j = E0 + Δ/2.

The downhill barrier is negative when Δ > 2E0. The estimated saddle then lies below the starting configuration, so the estimate no longer describes a barrier. The difference of the two barriers is still −Δ, however, and equilibrium depends on that difference.

**A counter-example: three sites in a chain**

A proton on an oxide surface hops among three oxygen sites in the order A–H–B. Sites A and B bind it strongly and H binds it weakly:

E_A = 0, E_H = 0.80 eV, E_B = 0.04 eV.

The intrinsic barriers are 0.30 eV for A–H and 0.50 eV for H–B. The temperature is 473 K, so k_B T = 0.04076 eV, and ν = 10¹³ s⁻¹. The saddles are

S_AH = 0.30 + (0 + 0.80)/2 = 0.70 eV,
S_HB = 0.50 + (0.80 + 0.04)/2 = 0.92 eV.

Subtracting the starting energies gives the four barriers:

A→H: 0.70 eV,  H→A: −0.10 eV,
H→B: 0.12 eV,  B→H: 0.88 eV.

Only H→A is negative. Let c = 0.10 eV (0.003675 hartree) be its size.

In the steady state the probability p_A is constant. Since A has a single link, the net flow through that link must vanish, and the same holds for B:

p_A k_AH = p_H k_HA,  p_B k_BH = p_H k_HB.

Dividing the second equation by the first eliminates p_H:

p_B/p_A = (k_HB/k_BH)(k_AH/k_HA).

With the raw barriers, negative one included, the exponents add up to

p_B/p_A = exp[(−0.12 + 0.88 − 0.70 − 0.10)/0.04076] = exp(−0.04/0.04076) = 0.375.

This is the Boltzmann ratio. Because p_H is negligible, p_A = 1/(1 + 0.375) = 0.727. The negative barrier has done no harm to equilibrium. Its defect is kinetic: the rate of H→A is exp(c/k_B T) = 11.6 times the attempt rate.

Now reset the barrier of H→A to zero and change nothing else. The last term in the exponent, −0.10, becomes 0:

p_B/p_A = exp[(−0.12 + 0.88 − 0.70)/0.04076] = exp(+0.06/0.04076) = 4.36.

Hence p_A = 1/(1 + 4.36) = 0.187. The odds of A against B are too small by the factor 11.6, and the minority site has become the majority site. The mechanism is simple. The reset slows the return from H to A, while departures from A keep their old rate.

Finally, raise both barriers of the A–H pair by c. They become 0 for H→A and 0.80 eV for A→H. The exponent is now (−0.12 + 0.88 − 0.80)/0.04076 = −0.04/0.04076, and p_A = 0.727 returns.

The weakly bound site is affected too. Its correct probability is 2.2 × 10⁻⁹, and the reset makes it 6.5 × 10⁻⁹. Taken alone, this error in a tiny number might look unimportant. But H is the passage between A and B, and through it the error reaches the large occupancies.

Kinetic Monte Carlo runs of 400 000 hops gave p_A = 0.190 with the reset and 0.731 with both barriers raised. The sampling error can be estimated. From H the proton goes to B with probability 0.0527/(1 + 0.0527) = 0.050, where 0.0527 = exp(−0.12/0.04076). It therefore leaves A about 20 times, and B about once, per round trip. Each departure costs two hops, which makes 42 hops per round trip and about 9500 round trips. The total time spent at A in one trip is nearly exponentially distributed, and so is that at B, so the ratio of the two accumulated times has a relative error of about √(2/9500) = 1.5 %. Multiplied by p_A p_B, this is 0.002 for the first run and 0.003 for the second. Both results lie within two standard errors of the calculated values. The two runs used the same random numbers, and the branching at H is the same in both. They therefore follow one sequence of hops and share one sampling error, +0.019 in ln(p_A/p_B), so they count as a single check.

**Temperature, and a second case**

With energies and intrinsic barriers held fixed, the error factor exp(c/k_B T) falls towards 1 on heating. The approach is slow: p_A is 0.162 instead of 0.750 at 423 K, and still 0.229 instead of 0.692 at 573 K. The fault vanishes altogether if the A–H intrinsic barrier is at least Δ/2 = 0.40 eV, because nothing is then reset.

Suppose instead that both links to H have the same small E0, so that both downhill barriers are negative. Their sizes are

c_A = (E_H − E_A)/2 − E0,  c_B = (E_H − E_B)/2 − E0.

By the argument above, the reset makes A behave as if its energy were E_A + c_A, and B as if its energy were E_B + c_B. The apparent energy difference is

(E_B + c_B) − (E_A + c_A) = (E_B − E_A) − (E_B − E_A)/2 = (E_B − E_A)/2.

The errors cancel in part, but the simulation sees half the true difference between A and B.

**Closing the loop: a current at equilibrium**

The chain with the reset still satisfies detailed balance, though for a wrong energy of A. In a network with a loop, even that can be lost. Add a direct A–B hop with an intrinsic barrier of 0.90 eV, hence a saddle at 0.92 eV and barriers of 0.92 eV for A→B and 0.88 eV for B→A. Compare the products of rates around the loop in the two senses:

k_B T ln[(k_AH k_HB k_BA)/(k_AB k_BH k_HA)]
= (0.92 + 0.88 + 0) − (0.70 + 0.12 + 0.88)
= 0.10 eV = c.

If every link were balanced, p_i k_ij = p_j k_ji, the probabilities would cancel around the loop and this quantity would be zero. No set of probabilities can therefore balance all three links.

In the steady state each site has two links, so the same net current J flows through all three. Moreover,

Σ ln[p_i k_ij/(p_j k_ji)] = c/(k_B T) > 0,

where the sum follows A→H→B→A. Each logarithm has the sign of p_i k_ij − p_j k_ji = J. All three terms thus have the same sign, and since their sum is positive, J is positive.

The size of J follows from the direct link. The rates are k_BA = 10¹³ exp(−0.88/0.04076) = 4.2 × 10³ s⁻¹ and k_AB = 10¹³ exp(−0.92/0.04076) = 1.6 × 10³ s⁻¹. The steady state of the reset loop has p_A = 0.302 and p_B = 0.698, so

J = p_B k_BA − p_A k_AB ≈ 2.5 × 10³ turns per second.

A lattice in contact with one heat bath has nothing to drive such a current; it is made by the reset. The direct hop, whose rates are correct, pulls p_A part of the way back from 0.187 towards 0.727. How far depends on its barrier: with an intrinsic barrier of 0.60 eV, p_A is 0.726 and looks correct, while the current grows to 1.2 × 10⁴ turns per second. With both A–H barriers raised, the current vanishes and p_A is 0.727 again.

**The general statement**

Consider a finite connected network of configurations with symmetric saddles and the rates defined above. Let π_i = exp(−βE_i)/Z, with Z = Σ exp(−βE_i), be the Boltzmann distribution.

(a) If negative barriers are reset to zero singly, π is stationary if and only if every reset hop joins configurations of equal energy.

(b) If each saddle is replaced by max(S_ij, E_i, E_j), π is stationary, and it is the only stationary distribution.

The loop shows why (a) needs a proof. A distribution can be stationary without balancing each link, provided that the currents into and out of every configuration cancel. One must exclude that the errors of several resets cancel in this way.

*Proof of (a).* A singly reset barrier is max(S_ij − E_i, 0) = max(S_ij, E_i) − E_i. The one-way flow from i to j in the Boltzmann distribution is therefore

π_i k_ij = (ν/Z) exp(−βE_i) exp[−β max(S_ij, E_i) + βE_i]
= (ν/Z) exp[−β max(S_ij, E_i)].

For a linked pair, call the lower configuration l and the upper one u, and write S for their saddle. The net flow from l to u is

F = (ν/Z){exp[−β max(S, E_l)] − exp[−β max(S, E_u)]}.

Since E_l ≤ E_u, the first maximum is not larger than the second, and F ≥ 0. If E_l < E_u and either hop of the pair was reset, then S < E_u, since a reset of the hop from l means S < E_l < E_u. The second maximum is E_u, the first is smaller, and F > 0. Every imbalance thus points uphill in energy.

Start the system in π and follow its mean energy. The flow F removes probability from l and adds it to u, so a pair contributes −E_l F + E_u F. Summed over pairs,

d⟨E⟩/dt = Σ (E_u − E_l) F.

No term is negative, and a reset between unequal energies makes at least one term positive. The mean energy changes, so π is not stationary. If every reset hop joins equal energies, the two exponentials in F are equal on those links. On all other links both maxima equal S. Every F is then zero, and π is stationary.

*Proof of (b).* Put S' = max(S_ij, E_i, E_j). No barrier is negative, and

π_i k_ij = (ν/Z) exp(−βS'),

which is symmetric in i and j. Every link is balanced. For uniqueness, let q be another stationary distribution and f_i = q_i/π_i. Stationarity of q reads Σ_j q_j k_ji = q_i Σ_j k_ij, and stationarity of π gives Σ_j k_ij = Σ_j π_j k_ji/π_i. Inserting the second into the first yields

Σ_j π_j k_ji (f_j − f_i) = 0.

Choose i where f is largest. No term is then positive, so every term is zero, and f has the same value at all neighbours of i. Repeating the step across the connected network makes f constant, and normalization gives q = π.

For the chain, the only imbalance in π is on A–H, and the initial energy drift is

0.80 eV × 10¹³ s⁻¹ × [0.7274 exp(−0.70/0.04076) − 2.18 × 10⁻⁹] = 1.85 × 10⁵ eV/s.

The statement was also tested at 473 K on 200 random networks of six fully linked configurations, with energies between 0 and 0.4 eV and saddles from 0.15 eV below to 0.30 eV above the mean of each pair. Raw and jointly raised barriers gave the Boltzmann distribution every time. The single reset never did, and its initial energy drift agreed with the formula.

**What the remedy does and does not fix**

When the raw saddle lies below u, the joint correction gives the rates ν downhill and ν exp[−β(E_u − E_l)] uphill. These are ν times the Metropolis acceptance probabilities. Equilibrium is then right for the given energies. The kinetics remains an estimate, because detailed balance fixes the ratio of two rates and not their size.

The attempt rates may also differ in the two directions, as they do when configurations differ in vibrational entropy. Suppose that the raw rates balance a distribution that includes this entropy. Raising both barriers by c multiplies both rates by exp(−βc) and leaves their ratio alone, so the remedy is unchanged.

**When site occupancies hide the error**

The theorem concerns probabilities of configurations. An average over them may still come out right. Take a ring of six sites with three particles and an energy −J_b for each pair of neighbours, where J_b = 0.30 eV and E0 = 0.10 eV. A particle hopping from site s to s + 1 can lose a neighbour only at s − 1 and gain one only at s + 2. The number of bonds therefore changes by −1, 0 or +1.

Hops that keep the number have the barrier E0 and are untouched. Hops that form a bond have the barrier E0 − J_b/2 = −0.05 eV and are reset. Bond-breaking hops keep the barrier E0 + J_b/2, so the ratio of breaking to forming is

exp[−β(J_b/2 + E0)] instead of exp(−βJ_b).

All links are balanced for a bond energy of J_b/2 + E0 = 0.25 eV. The simulation is a faultless simulation of a lattice gas with weaker bonds. By rotational symmetry every site is occupied half the time, with or without the fault, and a check of the coverage finds nothing wrong. The mean number of bonds broken, relative to the compact row of three, is 0.0043 instead of 0.0013.

In two or three dimensions one hop can break two bonds. The reset then gives an energy difference of J_b + E0, whereas two weakened bonds would need J_b + 2E0. No single weaker bond describes the result.

**The example beside a real surface**

The proton model is set in the regime of TiO2 deposition from a metal precursor and water, near 200 °C, during the purge after the water pulse. Its energies are round values of a plausible size, not computed or measured ones.

A purge of roughly 5 s is long enough for equilibrium. Since H empties quickly, A and B exchange at the rates k_AH k_HB/(k_HA + k_HB) and k_BH k_HA/(k_HA + k_HB). The inverse of their sum is 0.18 ms with the joint correction. With the reset it is 0.05 ms, because departures from A are 11.6 times faster. The wrong occupancy would thus be fully established in the simulated purge. The model keeps the proton on the surface and leaves out its loss as water. With the same ν, a desorption barrier of 1.24 eV gives a lifetime of 1.5 s at 473 K and one of 1.38 eV about 50 s, comparable with the purge but far longer than the A–B exchange.

Several neglected effects matter for the physical prediction:

- Tunnelling, estimated for a parabolic H–B barrier with a rough wavenumber of 1000 cm⁻¹, speeds up that hop by about 1.5 in both directions. The factor cancels in the equilibrium ratio. Zero-point energy can matter more for the rates: an O–H stretch of 3600 cm⁻¹ carries 0.22 eV, more than the H→B barrier. If both saddles were lower by that amount, H→B would be negative too, and the exchange time with the joint correction would be 0.018 ms instead of 0.18 ms.
- If the O–H vibrations (roughly 3600, 900 and 700 cm⁻¹) are 5 % softer at B, the harmonic free energy of B falls by 0.017 eV, and the correct p_A drops from 0.73 to 0.64.
- The model has one proton, whereas a surface after a water pulse carries many. A second one 0.6 nm away, felt at A only, adds about 0.05 eV if the static permittivity is 100 and the surface screens with the mean of oxide and vacuum. The correct p_A then becomes 0.45. This assumes that B feels nothing: if the second proton is also 1.2 nm from B, p_A is 0.60. A permittivity of 100 is typical of rutile, and anatase and amorphous films lie lower. A value of 40, with the repulsion felt at A only, gives 0.12 eV and p_A = 0.13. The mean permittivity applies to charges lying in the surface plane. With both charges 0.1 nm above it, the image-charge estimate for a permittivity of 100 rises to 0.17 eV. A compensating negative charge, such as the OH⁻ left by dissociated water, acts the other way: in the plane it lowers the shift to 0.016 eV if it is 0.9 nm from A, and reverses its sign if it is 0.5 nm from A. The size and sign of the true shift are thus open.
- With no barrier towards A, H lives for 0.095 ps, about one attempt period of 0.100 ps. It is not a true resting place, and memoryless hopping is doubtful there. One may drop H from the list of sites and use a direct A–B hop with a symmetric saddle, which again gives the Boltzmann ratio.

The third effect can by itself make B the majority site, depending on where the second proton sits and on the screening. The second effect, as assumed here, shifts the balance in the same direction. The 73 % is therefore no prediction for TiO2. Both belong in the energies supplied to the model. The reset is a different kind of error: however good those energies are, once it acts between configurations of unequal energy the simulation settles into another distribution, which in a network with loops need not be an equilibrium for any energies. The numerical output below lists most of the values used here.

Table of computed values

```
temperature 473 K, kT = 0.04076 eV
attempt rate 1.0e+13 1/s
site energies A, H, B: 0.00, 0.80, 0.04 eV
intrinsic barriers A-H, H-B: 0.30, 0.50 eV
raw barriers H->A, A->H: -0.100, 0.700 eV
raw barriers H->B, B->H: 0.120, 0.880 eV
lifted barriers H->A, A->H: 0.000, 0.800 eV
size of negative barrier c = 0.100 eV = 0.003675 hartree
error factor exp(c/kT) = 11.63
chain, raw: A 0.7274, B 0.2726, H 2.177e-09
chain, reset: A 0.1866, B 0.8134, H 6.494e-09
chain, lifted: A 0.7274, B 0.2726, H 2.177e-09
Monte Carlo, 400000 hops: A reset 0.190, lifted 0.731
initial energy drift from equilibrium, reset: 1.851e+05 eV/s
A at 423 K: reset 0.1616, lifted 0.7498
A at 573 K: reset 0.2288, lifted 0.6921
loop: intrinsic barrier A-B 0.90 eV
loop, reset: A 0.3016, B 0.6984, H 1.025e-08
loop, lifted: A 0.7274, B 0.2726
loop driving energy 0.100 eV per turn
loop current A->H->B->A, reset: 2460.7 turns/s
lattice gas: 6 sites, 3 particles, bond 0.30 eV, E0 0.10 eV
bond energy actually simulated after reset: 0.250 eV
mean broken bonds: reset 0.00432, lifted 0.00127
site occupancy: reset 0.500, lifted 0.500
random networks tested: 200
tunnelling: barrier wavenumber 1000 1/cm, rate factor H-B 1.48
O-H modes at A: 3600, 900, 700 1/cm
modes softer at B by 5 %: B shifts by -0.0172 eV
A with vibrational shift, lifted: 0.6366
second proton at 0.6 nm, permittivity 100: 0.0475 eV
A with this repulsion at A only, lifted: 0.4540
mean life of H, lifted: 0.095 ps
attempt period 1/nu: 0.100 ps
relaxation time: reset 0.0467 ms, lifted 0.1821 ms
purge time 5 s
```
